Subband spacing in the donor layers of a depleted GaAs n-i-p-i superlattice

**Problem**

A GaAs doping superlattice repeats the sequence donor layer, undoped layer, acceptor layer, undoped layer. Donor and acceptor layers are d_n = d_p = 40 nm thick and each undoped layer is d_i = 10 nm thick. The dopant densities are N_D = N_A = 10¹⁸ cm⁻³. Use these rough typical values for GaAs: electron mass m = 0.067 m_e, heavy-hole mass m_h = 0.5 m_e, static relative permittivity 12.9 and gap E_g = 1.42 eV. Treat the ionized dopants as a smooth charge and the electron in the effective-mass approximation.

(a) Find the potential energy of an electron in the fully depleted structure, and decide whether full depletion is consistent with the gap.

(b) Show that the low electron levels in a donor layer are spaced by about 40 meV.

(c) For which layer thicknesses does this result hold?

(d) During growth the dopants diffuse, so that every layer edge is smeared by a Gaussian. How does the spacing change?

(e) Estimate the effects of band nonparabolicity, random dopant positions and optical phonons.

**Solution**

**(a) Potential and depletion**

Put z = 0 at the centre of a donor layer. Full depletion means that each donor has given its electron to an acceptor and no free carriers remain. This requires equal numbers of the two dopants per unit area:

N_D d_n = N_A d_p.

Let ρ(z) be the net number density of positive elementary charges: +N_D in the donor layers, −N_A in the acceptor layers, zero elsewhere. With e > 0, the electrostatic potential φ obeys φ'' = −eρ/ε. An electron has potential energy U = −eφ, so

U'' = Kρ, K = e²/ε.

The static permittivity belongs here because the dopant charges do not move. The structure is mirror symmetric about z = 0, hence U'(0) = 0. Choosing U(0) = 0 and integrating twice gives, inside the donor layer,

U(z) = K N_D z²/2, |z| ≤ d_n/2.

The positive charge makes a well for electrons. For the given data

K N_D = 1.4027 meV/nm².

At the edge of the donor layer the energy and slope are

U(d_n/2) = K N_D d_n²/8 = 1.4027 × 1600/8 = 280.5 meV,

U'(d_n/2) = K N_D d_n/2 = 1.4027 × 20 = 28.05 meV/nm.

The slope corresponds to a peak field of 0.281 MV/cm. It stays constant across the undoped layer, where U rises by

K N_D d_n d_i/2 = 280.5 meV.

In the acceptor layer the slope falls at the rate K N_A. By neutrality it reaches zero at the layer's centre. The rise over this half layer is the average slope times the distance:

½ (K N_A d_p/2)(d_p/2) = K N_A d_p²/8 = 280.5 meV.

The total modulation of the band edge is therefore

ΔU = K [N_D d_n²/8 + N_D d_n d_i/2 + N_A d_p²/8] = 841.6 meV.

The three equal contributions are a coincidence of the chosen thicknesses.

Depletion is stable if it costs energy to bring an electron back from an acceptor layer to a donor layer. The valence-band edge follows the same modulation and lies E_g below the conduction-band edge. Its highest point, at the centre of an acceptor layer, has energy ΔU − E_g. Confinement puts the highest valence state a hole zero-point energy E_h0 below this point, and the lowest electron state an energy E_0 above U = 0. The difference is the effective gap:

E_eff = E_0 − (ΔU − E_g − E_h0) = E_g − ΔU + E_0 + E_h0.

Part (b) gives E_0 = 19.97 meV and E_h0 = 7.31 meV, so

E_eff = 1420 − 841.6 + 19.97 + 7.31 ≈ 606 meV.

This is positive, so the depleted state is consistent. Binding of a carrier to an individual dopant is left out of this estimate.

At 300 K a few carriers are excited across the effective gap. A parabolic subband has a density of states D = m/(πħ²) per unit area, spin included. Boltzmann statistics then give, with chemical potential μ,

n = D_e kT Z_e exp[−(E_0 − μ)/kT],

where Z_e = Σ exp[−(E_j − E_0)/kT] counts the higher subbands. Holes obey the corresponding equation, with the energy measured downwards from μ. Since n = p, multiplying the two equations removes μ:

n = kT (D_e D_h Z_e Z_h)^½ exp[−E_eff/(2kT)].

For the smooth dopant charge the result is 2.8 × 10⁷ cm⁻² per layer, against 4.0 × 10¹² donors per cm². For the smooth charge, thermal carriers therefore hardly alter the mean charge of a layer. Random dopant positions raise this number. An unscreened Gaussian level shift of rms size δ multiplies it by exp[δ²/(2(kT)²)], which gives 2 × 10⁸ cm⁻² for δ = 50 meV and 5 × 10¹⁰ cm⁻² for δ = 100 meV. For larger δ this estimate fails, because the carriers then screen the long-range variations; that case is not calculated here.

**(b) The levels**

Motion in the plane is free and separates from motion along z. Each level E_n found below is the edge of a two-dimensional subband, with total energy E_n + ħ²k²/(2m) at in-plane wave vector k. If the state fits in the donor layer, its envelope χ(z) obeys

−(ħ²/2m) χ'' + ½ K N_D z² χ = E χ.

Comparison with the oscillator potential ½mω²z² gives mω² = K N_D, or

ω = [e² N_D/(ε m)]^½.

This is also the plasma frequency of an electron gas of density N_D, although here the wells contain no such gas. The restoring force comes from the fixed donors.

To find the spectrum, let l = [ħ/(mω)]^½ and ξ = z/l. Then ħ²/(ml²) = mω²l² = ħω, and the Hamiltonian becomes

H = (ħω/2)(−d²/dξ² + ξ²).

Define a = (ξ + d/dξ)/√2 and a† = (ξ − d/dξ)/√2. Acting on any function f,

a†a f = ½[ξ²f + ξf' − (ξf)' − f''] = ½(ξ²f − f'' − f).

Hence H = ħω(a†a + ½). Reversing the order changes the sign of the last term, so aa† − a†a = 1.

Suppose a†a f = νf. Then ν ≥ 0, because ν times the squared norm of f is the squared norm of af. Moreover,

a†a(af) = (aa† − 1)af = a(a†a f) − af = (ν − 1)af.

Each application of a lowers ν by one. Since ν cannot become negative, the sequence must end with af = 0, which requires ν = 0 at that point. Thus ν is a non-negative integer n. The equation aχ_0 = 0 has the normalizable solution exp(−ξ²/2), and a† builds the higher states from it. Therefore

E_n = (n + ½)ħω, n = 0, 1, 2, …

For the electron, ħ²/m = 1.1373 eV nm², and

ħω = [K N_D ħ²/m]^½ = [1.4027 × 10⁻³ eV/nm² × 1.1373 eV nm²]^½ = 39.94 meV.

This is the required spacing of about 40 meV. The heavy hole in its own parabola has the smaller quantum 39.94 × (0.067/0.5)^½ = 14.62 meV, half of which is the E_h0 used in part (a). The single hole mass is a simplification. Along [001] the heavy-hole mass of GaAs is nearer 0.35 m_e, which gives E_h0 = 8.7 meV, and the in-plane mass differs again. This moves E_eff by about 1 meV and the thermal density of part (a) by up to a factor of two.

The oscillator has been continued beyond the donor layer, so the fit must be examined. The classical turning point of level n follows from ½mω²z² = (n + ½)ħω:

z_n = l(2n + 1)^½.

With l = 5.34 nm, the first two turning points are 5.34 and 9.24 nm. Both lie well inside the half width of 20 nm.

The full periodic potential can also be treated without assuming a parabola. Here U was built from the Fourier components of the layered charge, and the Hamiltonian was diagonalized in 121 plane waves. The lowest levels are 19.97, 59.91, 99.85 and 139.8 meV. The first eight spacings, in meV, are

39.94, 39.94, 39.94, 39.94, 39.93, 39.89, 39.78, 39.51.

The lowest four levels change by less than 1 neV when the Bloch phase across one period goes from 0 to π. Tunnelling between neighbouring donor layers is negligible for them.

**(c) Range of thickness**

*Thin layers.* Beyond the donor layer the potential lies below the continued parabola. Call the difference W(z) = ½K N_D z² − U(z). In the undoped layer U continues along the tangent, so

W = ½K N_D(|z| − d_n/2)².

This starts quadratically from zero, which is why the levels near the top of the donor-layer parabola are still almost evenly spaced.

To first order in W, level n falls by ⟨W⟩_n. The first two states are related by |χ_1|² = 2ξ²|χ_0|², and ⟨2ξ²⟩_0 = 1. The spacing therefore changes by

−(⟨W⟩_1 − ⟨W⟩_0) = −[⟨2ξ²W⟩_0 − ⟨2ξ²⟩_0⟨W⟩_0].

The bracket is the covariance of 2ξ² and W in the ground state. Both functions grow, or at least do not decrease, with |z|: the slope of U never exceeds K N_D d_n/2, whereas that of the parabola keeps rising. The covariance is therefore positive, and the spacing falls.

Plane-wave diagonalization shows the size of the effect. With the dopant densities and d_i held fixed and d_n = d_p, the first spacing is 39.77 meV for 20 nm layers and 35.10 meV for 10 nm layers, both at Bloch phase 0. For the 10 nm layers tunnelling already matters a little: at phase π the spacing is 34.84 meV. In the second case the half width, 5 nm, is smaller than the ground state's turning point. The statement "10¹⁸ donors per cm³ give 40 meV" is then no longer accurate.

*Thick layers.* A larger thickness increases ΔU until the effective gap closes. For equal layers of thickness d and equal densities N, the condition ΔU = E_g reads

K N(d²/4 + d d_i/2) = E_g.

Multiplying by 4/(KN) gives d² + 2d d_i = 4E_g/(KN). Completing the square,

d = −d_i + [d_i² + 4E_g/(KN)]^½ = 54.4 nm.

The zero-point energies, left out here, raise this limit slightly. Well beyond it, electrons remain in the donor layers even in equilibrium. If their density is n(z), the mean-field equation becomes U'' = K[N_D − n(z)] there. The electrons flatten the well, and the bare value ħω no longer gives its subband spacing. The same happens in a thinner structure if light or injected current fills the wells.

At 300 K thermal carriers act before the gap closes: in the mean-field equation they lower the first spacing by about 0.5 meV at 50 nm, 1.5 meV at 52 nm and 3 meV at 54 nm. For the present doping and undoped layers, the useful range thus runs from roughly 20 nm to about 50 nm. The 40 nm example lies inside it.

*Another density.* While the states fit, ħω is proportional to N_D^½ and l to N_D^(−¼). Four times the donor density should double the spacing. For N_D = 4 × 10¹⁸ cm⁻³ with d_n = 30 nm, balanced by N_A = 3 × 10¹⁸ cm⁻³ with d_p = 40 nm, diagonalization gives 79.88 meV, twice 39.94 meV. This tests only the scaling in the bare dopant potential. With d_i = 10 nm the modulation of this structure would be

ΔU = K [N_D d_n²/8 + N_D d_n d_i/2 + N_A d_p²/8] = 2.31 eV,

which exceeds the gap, so it would not be fully depleted in equilibrium. At this density the layers must be thinner: for equal layers and densities, the condition ΔU = E_g gives d of about 23 nm.

**(d) Diffused dopant profiles**

Let both dopants diffuse with the same constant diffusivity D for a time t. Each profile is then convolved with a Gaussian of standard deviation s = (2Dt)^½. Convolution conserves the number of dopants, so neutrality is kept.

Write g(x) = exp(−x²/2)/(2π)^½ and let Q(x) be the integral of g from x to infinity. Define

α = d_n/(2s), β = (d_n/2 + d_i)/s.

At z = 0 the donors have lost the fraction 2Q(α), and the two nearest acceptor layers have contributed −2Q(β)N. More distant edges are negligible for the values used below. With N_D = N_A = N,

ρ(0) = N[1 − 2Q(α) − 2Q(β)].

A smeared edge has the shape of the integral of g, so its second derivative is g'(x)/s² = −x g(x)/s². Adding the two donor edges and the two nearest acceptor edges gives

ρ''(0) = −(2N/s²)[α g(α) + β g(β)].

Both contributions are negative, because the net positive charge has its maximum at the centre. Since U'' = Kρ, the potential near the centre is

U = Kρ(0)z²/2 + Kρ''(0)z⁴/24 + …

The quadratic term defines a new quantum ħω_c = ħω[ρ(0)/N]^½ and length l_c. The quartic term is treated to first order. In the ground state ξ has a Gaussian distribution of variance ½, so ⟨ξ⁴⟩_0 = 3/4 and ⟨ξ⁶⟩_0 = 15/8. For the first excited state, ⟨ξ⁴⟩_1 = 2⟨ξ⁶⟩_0 = 15/4. The difference is 3, and the spacing becomes

E_1 − E_0 ≈ ħω_c + 3l_c⁴Kρ''(0)/24 = ħω_c + Kρ''(0)l_c⁴/8.

Take s = 10 nm, for which α = 2 and β = 3. The net central density is 0.9518N, so

ħω_c = 39.94 × (0.9518)^½ = 38.97 meV.

The quartic term lowers this to 38.60 meV. Diagonalization with the complete smeared profile gives 38.58 meV. For s = 5 nm it gives 39.91 meV, practically the original value. Diffusion matters once s is a sizeable fraction of the half width d_n/2.

The 10 nm smearing arises in one hour if

D = s²/(2t) = (10⁻⁶ cm)²/(2 × 3600 s) = 1.39 × 10⁻¹⁶ cm²/s.

In real GaAs donors and acceptors can diffuse at different rates, and those rates can depend on doping. The profile must then be calculated or measured, but U'' = Kρ still applies to the depleted structure.

**(e) Effects left out of the oscillator**

*Nonparabolicity.* Let T = ħ²k²/(2m), with k now along z, and describe the band by E(1 + aE) = T. For small aE this gives E = T − aT² + …. A simple estimate of the parameter is a = (1 − m/m_e)²/E_g = 0.613 eV⁻¹.

In the oscillator T = ħωP²/2, where P = −i d/dξ. The Hamiltonian treats P and ξ alike, so ⟨P⁴⟩_1 − ⟨P⁴⟩_0 = 3 as before. To first order the spacing changes by

−a(ħω)² × 3/4 = −0.73 meV.

Diagonalizing the complete dispersion on a momentum grid, where z² acts as −d²/dk², gives −0.70 meV.

*Random dopants.* Donors at this density are on average about 10 nm apart, comparable with the extent of the states, so a smooth charge is a strong idealization. Consider an electron at a fixed point in the plane. A dopant at lateral distance r and height z' changes the first spacing, up to a sign, by

v(r, z') = (K/4π) ∫ (|χ_1|² − |χ_0|²)[r² + (z − z')²]^(−½) dz.

If the dopants are placed independently, their number in a small volume dV has variance N dV. Independent variances add, so the variance of the spacing is

σ² = N ∫ v² dV,

taken over the donor layer and the nearest acceptor layers. Numerical integration gives σ ≈ 9 meV. If the electron is instead spread in the plane as a Gaussian density with standard deviation 10 nm along each axis, averaging reduces σ to 3.3 meV. These are first-order estimates of the local variation, not a calculated line shape. Beyond first order the random potential also raises the mean spacing, by roughly 0.4 meV for the spread electron and 3 meV for the fixed point. For the fixed point the rms spread of the spacing is then nearer 12 meV.

The levels themselves vary much more than their spacing. Slow lateral variations in the number of dopants raise or lower the whole well, and shift all its levels together. For independently placed, unscreened dopants this shift grows with the lateral range counted. Keeping in-plane wave vectors above 2π/L gives an rms shift of about 30 meV for L = 100 nm and 55 meV for L = 300 nm. Keeping those above 1/L gives about 80 meV and more than 100 meV. The free motion in the plane assumed in part (b) is therefore an idealization too.

*Optical phonons.* The spacing exceeds a longitudinal optical phonon energy of ħω_L = 36 meV by Δ = 3.9 meV. An electron at the bottom of subband 1 can therefore emit a phonon and enter subband 0 with in-plane wave vector Q, where ħ²Q²/(2m) = Δ.

The polar (Fröhlich) coupling in a volume V has the squared matrix element

(e²/ε₀)(ħω_L/2)(1/10.9 − 1/12.9)/[V(Q² + q²)],

where q is the phonon wave vector along z and 10.9 is the high-frequency relative permittivity. It is multiplied by |⟨0|exp(iqz)|1⟩|² = (q²l²/2)exp(−q²l²/2). This follows from χ_1 = √2 ξχ_0 and the Fourier transform of a Gaussian.

Fermi's golden rule contains 2π times the final density of states per spin, m/(2πħ²). The width, ħ times the emission rate, is

Γ = (m/ħ²)(e²/ε₀)(ħω_L/2)(1/10.9 − 1/12.9) J(Q),

J(Q) = ∫ (dq/2π)(q²l²/2)exp(−q²l²/2)/(Q² + q²),

with q running from −∞ to ∞. At low temperature Γ = 2.6 meV. The excess Δ is comparable with the random local variation estimated above. Where the local spacing falls below ħω_L, an electron at the bottom of subband 1 cannot emit the phonon.

The same process shifts level 1. With Γ(E) denoting the expression above at final kinetic energy E, second-order perturbation theory gives the principal-value integral

P ∫₀^∞ [Γ(E)/2π]/(Δ − E) dE = −0.6 meV.

Other phonon processes also shift both levels and are not included in this number.

**Comparison with a real structure.** The doping and layer thicknesses are of a size that epitaxial growth of GaAs can provide, and the material parameters are rough typical values. The smooth-charge assumption is the one that real layers break most strongly among the effects estimated here. It leaves the first-order mean spacing unchanged but makes it vary locally, in first order by 3 to 9 meV, depending on how far the electron spreads in the plane. The calculated nonparabolic and resonant phonon shifts are each below 1 meV. The peak field of 0.28 MV/cm is high, but without applied bias the whole potential drop of 0.84 eV is smaller than the gap, so a carrier crossing it from rest cannot gain enough energy to create an electron–hole pair. Thus 40 meV is a sound estimate of the mean subband spacing under the stated conditions, not a prediction of a sharp transition at 39.94 meV.
